# Image-potential states from phase accumulation: quantum defect and vacuum-level position: test program

```python
# Result under test: image-potential states at a crystal surface obey
#   E_n = -R/(n+a)^2, R = Hartree/32, energies measured from the vacuum level,
# with a = (1 - Phi_C/pi)/2 and, approximately, a = arccos(sqrt(x))/pi, where
# x is the fractional height of the vacuum level in the projected gap.
# The program measures x between the two-band gap edges; those of the full
# crystal lie slightly lower.
# Symbols (atomic units inside the program):
#   U0      depth of the mean crystal potential below the vacuum level
#   V, p    crystal potential -2 V cos(2 p z) for z < 0; layer spacing pi/p
#   E_kin   energy above the mean crystal potential
#   phi_C   crystal reflection phase for plane waves at the edge z = 0
#   nu      effective quantum number, E = -1/(32 nu^2)
#   shift   distance of the image plane outside the crystal edge
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.special import j0, j1, y0, y1

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10   # angstrom
R = 1.0 / 32.0
E_MID = 12.0 / HARTREE
V_GAP = 3.0 / HARTREE
P = np.sqrt(2 * E_MID)
SPACING = np.pi / P


def floquet(E_kin, V):
    """Numerical crystal solution decaying into z < 0: phase and decay rate."""
    def rhs(z, y):
        w = 2 * (-2 * V * np.cos(2 * P * z) - E_kin)
        return [y[1], w * y[0], y[3], w * y[2]]
    y = solve_ivp(rhs, (-SPACING, 0.0), [1.0, 0.0, 0.0, 1.0],
                  method="DOP853", rtol=1e-10, atol=1e-12).y[:, -1]
    lam, vec = np.linalg.eig(np.array([[y[0], y[2]], [y[1], y[3]]]))
    i = np.argmax(np.abs(lam))
    assert abs(np.imag(lam[i])) < 1e-9 and abs(lam[i]) > 1.0
    psi, dpsi = np.real(vec[:, i])
    k = np.sqrt(2 * E_kin)
    phase = (2 * np.arctan2(-dpsi, k * psi)) % (2 * np.pi)
    return phase, np.log(abs(lam[i])) / SPACING


def two_band(E_kin, V):
    """Two-wave solution: reflection phase, decay rate, standing-wave phase."""
    q2 = 2 * (-(E_MID + E_kin) + np.sqrt(4 * E_MID * E_kin + V**2))
    q = np.sqrt(q2)
    delta = 0.5 * np.arctan2(P * q, E_MID - q2 / 2 - E_kin)
    phase = 2 * np.arctan((P * np.tan(delta) - q) / np.sqrt(2 * E_kin))
    return phase, q, delta


def defect_from_slope(L, X):
    """Quantum defect from psi'/psi = L at distance X^2/2 from image plane."""
    a = np.arctan2(j0(X) - X * L * j1(X), -(y0(X) - X * L * y1(X))) / np.pi
    return (a + 0.25) % 1.0 - 0.25


def matched_defect(phi_C, U0, E=0.0, shift=0.0):
    zeta_s = 1 / (4 * U0)
    k = np.sqrt(2 * (U0 + E))
    theta = phi_C / 2 + k * (zeta_s + shift)
    return defect_from_slope(-k * np.tan(theta), np.sqrt(2 * zeta_s))


def slab_levels(U0, shift=0.0):
    """Diagonalize 40 crystal layers plus 700 bohr of vacuum."""
    per_layer = 100
    h = SPACING / per_layer
    z = h * np.arange(-40 * per_layer + 1, int(700 / h))
    zeta = np.maximum(z - shift, 1e-6)
    pot = np.maximum(-U0, -1 / (4 * zeta))
    crystal = -U0 - 2 * V_GAP * np.cos(2 * P * z)
    pot = np.where(z < -h / 2, crystal, pot)
    edge = np.argmin(np.abs(z))
    pot[edge] = -U0 - V_GAP                 # mean of the two sides of the step
    levels = eigh_tridiagonal(1 / h**2 + pot, np.full(len(z) - 1, -0.5 / h**2),
                              eigvals_only=True, select="v",
                              select_range=(-0.95 / HARTREE, -0.025 / HARTREE))
    assert len(levels) == 5
    return np.sort(levels)


def simple_defect(x):
    return np.arccos(np.sqrt(x)) / np.pi


# Crystal phase and decay rate: two-wave formula and narrow-gap law
positions = np.array([1 / 6, 1 / 3, 1 / 2, 2 / 3, 5 / 6])
err_two, err_simple = [], []
for V in (V_GAP, V_GAP / 4):
    d_two, d_simple = [], []
    for x in positions:
        E_kin = E_MID - V + 2 * V * x
        phase, q_num = floquet(E_kin, V)
        phase2, q2b, _ = two_band(E_kin, V)
        assert abs(q2b / q_num - 1) < 0.08   # omitted waves shift the gap
        d_two.append(abs(phase - phase2))
        d_simple.append(abs(phase - 2 * np.arcsin(np.sqrt(x))))
    err_two.append(max(d_two))
    err_simple.append(max(d_simple))
assert err_two[0] < 0.15 and err_two[1] < 0.4 * err_two[0]
assert err_simple[0] < 0.15 and err_simple[1] < 0.04

# Action between image plane and turning point equals pi*nu
for nu in (1.2, 3.7):
    eps = R / nu**2
    zt = 1 / (4 * eps)
    action = quad(lambda t: np.sqrt(2 * eps) * 2 * zt * np.cos(t)**2,
                  0, np.pi / 2)[0]
    direct = quad(lambda s: 2 * s * np.sqrt(max(0.0, 2 * (1 / (4 * s * s)
                  - eps))), 1e-12, np.sqrt(zt))[0]
    assert abs(action - np.pi * nu) < 1e-8
    assert abs(direct - np.pi * nu) < 1e-5

# Threshold form of the decaying wave against the exact Whittaker function
zeta_test = 1 / (4 * E_MID)
wave_error = {}
for n in (1, 4):
    errs = []
    for frac in (0.1, 0.2, 0.3, 0.4):
        nu = n + frac
        W = lambda s: mp.whitw(nu, 0.5, s / (2 * nu))
        L = float(mp.diff(W, zeta_test) / W(zeta_test))
        errs.append(abs(defect_from_slope(L, np.sqrt(2 * zeta_test)) - frac))
    wave_error[n] = max(errs)
assert wave_error[1] < 0.02 and wave_error[4] < 0.25 * wave_error[1]

# Vacuum level moved through the gap: phase model against diagonalization
scan = []
slabs = {}
for U0_eV in (10, 11, 12, 13, 14):
    U0 = U0_eV / HARTREE
    x = (U0 - E_MID + V_GAP) / (2 * V_GAP)
    phase, _ = floquet(U0, V_GAP)
    a_match = matched_defect(phase, U0)
    levels = slab_levels(U0)
    slabs[U0_eV] = levels
    a_slab = np.sqrt(R / -levels[4]) - 5
    assert abs(a_match - a_slab) < 0.01
    assert abs(simple_defect(x) - a_slab) < 0.05
    scan.append((U0_eV, x, phase / np.pi, simple_defect(x), a_match, a_slab))
assert np.all(np.diff([row[5] for row in scan]) < 0)

# Worked example
U0 = 13 / HARTREE
x0 = (U0 - E_MID + V_GAP) / (2 * V_GAP)
a0 = simple_defect(x0)
phase0, q0 = floquet(U0, V_GAP)
phase0_two, q0_two, delta0 = two_band(U0, V_GAP)
n_values = np.arange(1, 6)
nu_slab = np.sqrt(R / -slabs[13])
nu_self = []
for n in n_values:
    nu = n + a0
    for _ in range(12):
        E = -R / nu**2
        nu = n + matched_defect(floquet(U0 + E, V_GAP)[0], U0, E)
    nu_self.append(nu)
nu_self = np.array(nu_self)
assert abs(nu_self[0] - nu_slab[0]) < 0.02
assert np.max(np.abs(nu_self[2:] - nu_slab[2:])) < 0.005
assert np.all(np.diff(nu_slab - n_values) < 0)
assert np.max(np.abs(n_values + a0 - nu_slab)) < 0.06

# Image plane displaced outward by 0.1 angstrom
shift = 0.1 / BOHR
a_shift = matched_defect(phase0, U0, shift=shift)
a_shift_slab = np.sqrt(R / -slab_levels(U0, shift)[4]) - 5
assert abs(a_shift - a_shift_slab) < 0.01
assert a_shift_slab < nu_slab[4] - 5

print(f"Series constant R = {R*HARTREE:.4f} eV; 4R = {4*R*HARTREE:.4f} eV")
print(f"Midgap above inner potential = {E_MID*HARTREE:.1f} eV")
print(f"V = {V_GAP*HARTREE:.1f} eV; gap width 2V = {2*V_GAP*HARTREE:.1f} eV")
print(f"Layer spacing = {SPACING*BOHR:.3f} angstrom")
print(f"V/p^2 = {V_GAP/P**2:.4f} (dimensionless)")
print("Worked example:")
print(f"U0 = {U0*HARTREE:.1f} eV; x = {x0:.4f}")
print(f"E_L = {(E_MID-V_GAP-U0)*HARTREE:.2f} eV, "
      f"E_U = {(E_MID+V_GAP-U0)*HARTREE:.2f} eV from vacuum level (two-band edges)")
print(f"zeta_s = {BOHR/(4*U0):.4f} angstrom; X_s = {1/np.sqrt(2*U0):.4f}")
print(f"delta/pi, two-band = {delta0/np.pi:.4f}")
print(f"q two-band = {q0_two/BOHR:.4f}, numerical = {q0/BOHR:.4f} 1/angstrom")
print(f"phi_C/pi: narrow-gap = {1-2*a0:.4f}, two-band = "
      f"{phase0_two/np.pi:.4f}, numerical = {phase0/np.pi:.4f}")
print(f"a simple = {a0:.4f}; a from numerical phi_C without barrier "
      f"correction = {(1-phase0/np.pi)/2:.4f}")
print(f"a barrier-matched at vacuum level = {matched_defect(phase0, U0):.4f}")
print(f"Phi_C/pi (image-wave basis) = {1-2*matched_defect(phase0, U0):.4f}")
print("n | E simple | E self-consistent | E slab (eV) | a_n slab")
for i, n in enumerate(n_values):
    print(f"{n} | {-R*HARTREE/(n+a0)**2:.4f} | "
          f"{-R*HARTREE/nu_self[i]**2:.4f} | {slabs[13][i]*HARTREE:.4f} | "
          f"{nu_slab[i]-n:.4f}")
print(f"Turning point of n=1 (slab energy) = "
      f"{-BOHR/(4*slabs[13][0]):.2f} angstrom from image plane")
print("Vacuum level moved through the gap:")
print("U0 (eV) | x (two-band edges) | phi_C/pi | a simple | a matched | a slab (n=5)")
for row in scan:
    print(f"{row[0]} | {row[1]:.4f} | {row[2]:.4f} | {row[3]:.4f} | "
          f"{row[4]:.4f} | {row[5]:.4f}")
print("Barrier-matched a for antinode / node at the crystal edge:")
for U in (12, 60):
    print(f"U0 = {U} eV: {matched_defect(0.0, U/HARTREE):.4f} / "
          f"{matched_defect(np.pi, U/HARTREE):.4f}")
print(f"Image plane 0.1 angstrom outward: a matched = {a_shift:.4f}, "
      f"slab n=5 = {a_shift_slab:.4f}")
print(f"Largest phi_C error at five points away from the gap edges, V = 3 eV: two-band {err_two[0]:.4f}, "
      f"narrow-gap {err_simple[0]:.4f} rad")
print(f"Largest phi_C error at five points away from the gap edges, V = 0.75 eV: two-band {err_two[1]:.4f}, "
      f"narrow-gap {err_simple[1]:.4f} rad")
print(f"Largest error in a from threshold wave: n=1 {wave_error[1]:.5f}, "
      f"n=4 {wave_error[4]:.5f}")
print("PASS")
```

Output:

```
Series constant R = 0.8504 eV; 4R = 3.4014 eV
Midgap above inner potential = 12.0 eV
V = 3.0 eV; gap width 2V = 6.0 eV
Layer spacing = 1.770 angstrom
V/p^2 = 0.1250 (dimensionless)
Worked example:
U0 = 13.0 eV; x = 0.6667
E_L = -4.00 eV, E_U = 2.00 eV from vacuum level (two-band edges)
zeta_s = 0.2769 angstrom; X_s = 1.0230
delta/pi, two-band = 0.3132
q two-band = 0.2046, numerical = 0.2011 1/angstrom
phi_C/pi: narrow-gap = 0.6082, two-band = 0.5904, numerical = 0.6246
a simple = 0.1959; a from numerical phi_C without barrier correction = 0.1877
a barrier-matched at vacuum level = 0.1885
Phi_C/pi (image-wave basis) = 0.6231
n | E simple | E self-consistent | E slab (eV) | a_n slab
1 | -0.5946 | -0.5757 | -0.5785 | 0.2124
2 | -0.1763 | -0.1762 | -0.1763 | 0.1960
3 | -0.0833 | -0.0834 | -0.0835 | 0.1921
4 | -0.0483 | -0.0484 | -0.0484 | 0.1905
5 | -0.0315 | -0.0316 | -0.0316 | 0.1898
Turning point of n=1 (slab energy) = 6.22 angstrom from image plane
Vacuum level moved through the gap:
U0 (eV) | x (two-band edges) | phi_C/pi | a simple | a matched | a slab (n=5)
10 | 0.1667 | 0.2863 | 0.3661 | 0.3324 | 0.3337
11 | 0.3333 | 0.4088 | 0.3041 | 0.2804 | 0.2815
12 | 0.5000 | 0.5165 | 0.2500 | 0.2346 | 0.2357
13 | 0.6667 | 0.6246 | 0.1959 | 0.1885 | 0.1898
14 | 0.8333 | 0.7504 | 0.1339 | 0.1335 | 0.1355
Barrier-matched a for antinode / node at the crystal edge:
U0 = 12 eV: 0.4105 / 0.0106
U0 = 60 eV: 0.2753 / 0.0005
Image plane 0.1 angstrom outward: a matched = 0.1410, slab n=5 = 0.1426
Largest phi_C error at five points away from the gap edges, V = 3 eV: two-band 0.1153, narrow-gap 0.0584 rad
Largest phi_C error at five points away from the gap edges, V = 0.75 eV: two-band 0.0247, narrow-gap 0.0115 rad
Largest error in a from threshold wave: n=1 0.00757, n=4 0.00077
PASS
```
